**Electron density limited by triply negative cation vacancies**

The program tests n + 3Kn³ = N and its heavy-doping limit n → (N/3K)^(1/3), where n is the electron density, N the donor content and Kn³ the vacancy density. It asserts that the closed solution and its local exponent agree with a numerical Fermi-level calculation that includes Fermi–Dirac statistics, holes, doubly negative vacancies and site exclusion. Separate free-energy minimizations test the isolated-vacancy law and the donor–vacancy pair law. Further assertions cover the effect of fixed donor activity, the drop of the exponent below 1/3 in a degenerate band, and the limiting exponents with complexes of up to one, two or three donors. For rough β-Ga₂O₃ parameters at 1200 K, the output gives n = 2.245 × 10¹⁵ cm⁻³ at N = 10¹⁷ cm⁻³, with a local exponent of 0.338. A Debye–Hückel estimate lowers that exponent to 0.28. Pairing with a point-charge binding energy of about 1.31 eV lowers it to 0.068, so the cube-root law holds only when such binding is weak enough.

## Check in Python

```python
"""
Result under test: donors (content N) compensated by triply negative cation
vacancies at fixed host chemical potentials obey n + 3 K n^3 = N, so that
n -> (N/(3K))^(1/3) for N >> n_star = (3K)^(-1/2), if carriers are
nondegenerate and interactions between charged defects, including
donor-vacancy binding, are negligible.
n: electron density; V: vacancy density = K n^3; Ns: cation site density;
Nc: effective band density of states; Ec_form: vacancy formation energy
with the Fermi level at the conduction-band edge. Densities in cm^-3,
energies in eV; Fermi levels are measured from the conduction-band edge.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar

# Rough, rounded parameters loosely based on beta-Ga2O3; Ec_form is an
# assumed value, since it depends strongly on oxygen pressure and temperature
T = 1200.0
mass = 0.28
Ns = 3.8e22
Ec_form = -1.5
level_23 = -2.0          # V(2-)/V(3-) transition level
gap_hot = 4.0
hole_mass = 3.0
eps_r = 10.0
pair_distance_nm = 0.33
pair_sites = 10
donor_depth = 0.04
T_use = 300.0
N_main = 1e17

kB_eV = const.k / const.e
kT = kB_eV * T


def band_density(m_rel, temp):
    return 2 * (m_rel * const.m_e * const.k * temp
                / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


Nc = band_density(mass, T)
Nv = band_density(hole_mass, T)
K = Ns * np.exp(-Ec_form / kT) / Nc**3
n_star = (3 * K)**-0.5


def cubic_root(nu):
    """Positive root of u + u^3 = nu."""
    return 2 / np.sqrt(3) * np.sinh(np.arcsinh(1.5 * np.sqrt(3) * nu) / 3)


def n_formula(N):
    return n_star * cubic_root(N / n_star)


def log_slope(func, x, step=0.01):
    return (np.log(func(x * np.exp(step)))
            - np.log(func(x * np.exp(-step)))) / (2 * step)


t_grid = np.linspace(0, 10, 801)
dt = t_grid[1] - t_grid[0]


def electrons(EF):
    """Integral of density of states times Fermi function; E = kT t^2."""
    kTJ = const.k * T
    dos_pref = (2 * mass * const.m_e)**1.5 / (2 * np.pi**2 * const.hbar**3)
    f = 1 / (1 + np.exp(t_grid**2 - EF / kT))
    return dos_pref * kTJ**1.5 * np.sum(2 * t_grid**2 * f) * dt * 1e-6


def full_solution(N, Ef=Ec_form):
    """Fermi level from neutrality, with holes, V(2-) and site exclusion."""
    def parts(EF):
        w3 = np.exp(-(Ef - 3 * EF) / kT)
        w2 = 2 * w3 * np.exp(-(EF - level_23) / kT)
        z = 1 + w3 + w2
        p = Nv * np.exp(-(EF + gap_hot) / kT)
        return electrons(EF), Ns * w3 / z, Ns * w2 / z, p

    def charge(EF):
        n, v3, v2, p = parts(EF)
        return (N + p - n - 3 * v3 - 2 * v2) / N
    EF = brentq(charge, -3.0, 1.0, xtol=1e-14)
    return parts(EF) + (EF,)


# --- closed root and its expansion against polynomial roots
for nu in (0.01, 1.0, 30.0, 1e3):
    roots = np.roots([1, 0, 1, -nu])
    u_num = roots[np.argmin(abs(roots.imag))].real
    assert abs(cubic_root(nu) / u_num - 1) < 1e-9
for nu in (30.0, 1e3):
    s = nu**(1 / 3)
    assert abs(cubic_root(nu) - (s - 1 / (3 * s))) < 2 / (81 * s**5)

# --- law and exponent against the full Fermi-level solution
# Tolerance covers the V(2-) population retained only in the full solution.
N_list = [1e14, 1e15, 1e16, 1e17, 1e18]
table = []
for N in N_list:
    n, v3, v2, p, EF = full_solution(N)
    u = n_formula(N) / n_star
    slope_formula = (1 + u**2) / (1 + 3 * u**2)
    slope_full = log_slope(lambda x: full_solution(x)[0], N)
    assert abs(n / n_formula(N) - 1) < 3e-3
    assert abs(slope_full - slope_formula) < 3e-3
    table.append((N, n, 3 * v3 / N, slope_full, (N / (3 * K))**(1 / 3)))
half = full_solution(2 * n_star)
assert abs(3 * half[1] / half[0] - 1) < 5e-3

# --- mass action against direct minimization of free energy
for N in (1e15, 1e17):
    def free_energy(log_n):
        n = np.exp(log_n)
        c = (N - n) / 3
        return (c * Ec_form / kT + c * (np.log(c / Ns) - 1)
                + n * (np.log(n / Nc) - 1)) / N
    res = minimize_scalar(free_energy, method="bounded",
                          bounds=(np.log(N * 1e-4), np.log(N * 0.9999)),
                          options={"xatol": 1e-10})
    assert abs(np.exp(res.x) / n_formula(N) - 1) < 1e-4

# --- sensitivity to formation energy, in the heavy-doping range
shift = 0.1
factor_shift = np.exp(shift / (3 * kT))
ratio_shift = (full_solution(1e18, Ec_form + shift)[0]
               / full_solution(1e18)[0])
assert abs(ratio_shift / factor_shift - 1) < 0.01

# --- donor activity varied instead of donor content (scaled densities)


def u_activity(A):
    return brentq(lambda u: u**2 + u**4 - A, 0, 2 * A**0.25 + 1, xtol=1e-13)


s_n = log_slope(u_activity, 1e12)
s_D = log_slope(lambda A: A / u_activity(A), 1e12)
assert abs(s_n - 0.25) < 1e-3 and abs(s_D - 0.75) < 1e-3
assert abs(s_n / s_D - 1 / 3) < 1e-3

# --- V(2-) share falls as 1/n
a, b = full_solution(1e16), full_solution(1e18)
assert abs((a[2] / a[1]) / (b[2] / b[1]) * a[0] / b[0] - 1) < 5e-3

# --- degeneracy lowers the exponent below one third
Ef_deg, N_deg = 1.0, 3e21
deg = full_solution(N_deg, Ef_deg)
slope_deg = log_slope(lambda x: full_solution(x, Ef_deg)[0], N_deg)
assert deg[0] > Nc and slope_deg < 0.3
Ef_limit = kT * np.log(3 * Ns / Nc)

# --- complexes of a vacancy with one, two or three donors


def n_complex(N, Kv, b1, b2=0.0, b3=0.0):
    def state(logD):
        D = np.exp(logD)
        q = Kv * (3 + 2 * b1 * D + b2 * D**2)
        n = cubic_root(D * np.sqrt(q)) / np.sqrt(q)
        v = Kv * n**3
        return n, D + v * (b1 * D + 2 * b2 * D**2 + 3 * b3 * D**3)
    root = brentq(lambda x: np.log(state(x)[1] / N),
                  np.log(N) - 40, np.log(N) + 0.01, xtol=1e-13)
    return state(root)[0]


ladder_slopes = []
for betas, expected in (((1, 0, 0), 0), ((1, 1, 0), -1 / 3),
                        ((1, 1, 1), -1 / 6)):
    sl = log_slope(lambda x: n_complex(x, 1 / 3, *betas), 1e12)
    assert abs(sl - expected) < 1e-3
    ladder_slopes.append(sl)
assert abs(n_complex(1e12, 1 / 3, 1) - 1.5**(1 / 3)) < 1e-6


def beta_pair(Eb):
    return pair_sites / Ns * np.exp(Eb / kT)


# Pair law against two-variable minimization of free energy
Eb_test = 1.0


def free_energy_pairs(x):
    n = np.exp(x[0]) * N_main
    if n >= N_main or abs(x[1]) > 30:
        return 1e6
    share = 1 / (1 + np.exp(-x[1]))
    total = (N_main - n) / 3
    P, V = share * total, (1 - share) * total
    D = N_main - P
    return (total * Ec_form / kT - P * Eb_test / kT
            + V * (np.log(V / Ns) - 1)
            + P * (np.log(P / (pair_sites * Ns)) - 1)
            + D * (np.log(D / Ns) - 1) + n * (np.log(n / Nc) - 1)) / N_main


fit = minimize(free_energy_pairs, [np.log(0.05), 0.0], method="Nelder-Mead",
               options={"xatol": 1e-9, "fatol": 1e-15, "maxiter": 2000})
n_pair_min = np.exp(fit.x[0]) * N_main
assert abs(n_pair_min / n_complex(N_main, K, beta_pair(Eb_test)) - 1) < 1e-3

# --- Debye-Hueckel estimate of the interaction of charged defects
bjerrum = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r
                        * const.k * T) * 100


def n_debye(N):
    def residual(log_n):
        n = np.exp(log_n)
        v = (N - n) / 3
        kappa = np.sqrt(4 * np.pi * bjerrum * (9 * v + N + n))
        # Vacancy gains 9 units of correlation energy; 3 electrons lose 3.
        gain = 6 * bjerrum * kappa / 2
        return (n + 3 * K * np.exp(gain) * n**3) / N - 1
    return np.exp(brentq(residual, np.log(N * 1e-6), np.log(N)))


# --- frozen defects at the temperature of use
n_hot, v_hot, v2_hot, p_hot, EF_hot = full_solution(N_main)
Nc_use = band_density(mass, T_use)
bind = 2 / Nc_use * np.exp(donor_depth / (kB_eV * T_use))
acceptor_charge = 3 * v_hot + 2 * v2_hot
n_use = brentq(lambda n: (N_main / (1 + bind * n) - n - acceptor_charge)
               / N_main, 0, N_main, xtol=1e3)
assert 0 < n_use < n_hot

Eb_point = 3 * bjerrum * 1e7 / pair_distance_nm * kT
Eb_limit = kT * np.log(Ns / (pair_sites * N_main))

print(f"Inputs: T = {T:.0f} K, mass = {mass} m_e, Ns = {Ns:.2e} cm^-3")
print(f"Vacancy formation energy at band edge = {Ec_form:.2f} eV")
print(f"kT = {kT:.4f} eV;  Nc = {Nc:.3e} cm^-3")
print(f"K = {K:.3e} cm^6;  n_star = {n_star:.3e} cm^-3")
print(f"Half compensation at N = {2 * n_star:.3e} cm^-3")
print("N (cm^-3), n (cm^-3), 3V/N, exponent, cube-root n (cm^-3):")
for row in table:
    print("  %.0e  %.3e  %.4f  %.4f  %.3e" % row)
print(f"Main case N = {N_main:.0e} cm^-3: n formula = "
      f"{n_formula(N_main):.3e} cm^-3")
print(f"  V(3-) = {v_hot:.3e} cm^-3, Fermi level = {EF_hot:.3f} eV")
print(f"  N/n_star = {N_main / n_star:.1f}, n/n_star = "
      f"{n_formula(N_main) / n_star:.3f}")
print(f"n factor for +{shift} eV in formation energy: "
      f"formula {factor_shift:.3f}, full at 1e18 cm^-3 {ratio_shift:.3f}")
print(f"Donor activity exponents: n {s_n:.4f}, donor content {s_D:.4f}")
print("Neglected effects, main case:")
print(f"  n/Nc = {n_hot / Nc:.2e}")
print(f"  holes (gap {gap_hot} eV, mass {hole_mass} m_e) = "
      f"{p_hot:.2e} cm^-3")
print(f"  V(2-)/V(3-) (level {level_23} eV) = {v2_hot / v_hot:.2e}")
print(f"  Debye-Hueckel (eps {eps_r:.0f}): n = {n_debye(N_main):.3e} cm^-3,"
      f" exponent {log_slope(n_debye, N_main):.3f}")
print(f"  same at N = 1e18 cm^-3 (outside weak coupling): n = {n_debye(1e18):.3e} cm^-3,"
      f" exponent {log_slope(n_debye, 1e18):.3f}")
print(f"  formation entropy 3 k_B: heavy-doping n factor {np.exp(-3/3):.3f}")
print(f"Pairing: {pair_sites} sites; beta*N = 1 at binding {Eb_limit:.3f} eV")
print(f"  point-charge binding at {pair_distance_nm} nm = {Eb_point:.3f} eV")
for Eb in (0.5, 1.0, Eb_point):
    beta = beta_pair(Eb)
    print(f"  binding {Eb:.3f} eV: beta*N = {beta * N_main:.3g}, n = "
          f"{n_complex(N_main, K, beta):.3e} cm^-3, exponent "
          f"{log_slope(lambda x: n_complex(x, K, beta), N_main):.3f}")
print("Limiting exponents, complexes up to 1, 2, 3 donors: "
      + ", ".join(f"{abs(x) if abs(x) < 5e-5 else x:.4f}"
                  for x in ladder_slopes))
print(f"n_star = Nc at formation energy {Ef_limit:.3f} eV")
print(f"Degenerate case: formation energy {Ef_deg} eV, N = {N_deg:.0e} cm^-3")
print(f"  n/Nc = {deg[0] / Nc:.2f}, exponent {slope_deg:.3f}")
print(f"Use at {T_use:.0f} K, donor depth {donor_depth} eV: "
      f"n = {n_use:.3e} cm^-3 (hot value {n_hot:.3e})")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: T = 1200 K, mass = 0.28 m_e, Ns = 3.80e+22 cm^-3
Vacancy formation energy at band edge = -1.50 eV
kT = 0.1034 eV;  Nc = 2.974e+19 cm^-3
K = 2.879e-30 cm^6;  n_star = 3.402e+14 cm^-3
Half compensation at N = 6.805e+14 cm^-3
N (cm^-3), n (cm^-3), 3V/N, exponent, cube-root n (cm^-3):
  1e+14  9.304e+13  0.0696  0.8777  2.262e+14
  1e+15  4.090e+14  0.5908  0.4583  4.874e+14
  1e+16  1.013e+15  0.8985  0.3575  1.050e+15
  1e+17  2.245e+15  0.9775  0.3384  2.262e+15
  1e+18  4.865e+15  0.9951  0.3344  4.874e+15
Main case N = 1e+17 cm^-3: n formula = 2.245e+15 cm^-3
  V(3-) = 3.258e+16 cm^-3, Fermi level = -0.982 eV
  N/n_star = 293.9, n/n_star = 6.599
n factor for +0.1 eV in formation energy: formula 1.380, full at 1e18 cm^-3 1.379
Donor activity exponents: n 0.2500, donor content 0.7500
Neglected effects, main case:
  n/Nc = 7.55e-05
  holes (gap 4.0 eV, mass 3.0 m_e) = 2.19e+08 cm^-3
  V(2-)/V(3-) (level -2.0 eV) = 1.06e-04
  Debye-Hueckel (eps 10): n = 2.001e+15 cm^-3, exponent 0.280
  same at N = 1e18 cm^-3 (outside weak coupling): n = 3.369e+15 cm^-3, exponent 0.150
  formation entropy 3 k_B: heavy-doping n factor 0.368
Pairing: 10 sites; beta*N = 1 at binding 1.090 eV
  point-charge binding at 0.33 nm = 1.309 eV
  binding 0.500 eV: beta*N = 0.00331, n = 2.243e+15 cm^-3, exponent 0.337
  binding 1.000 eV: beta*N = 0.417, n = 2.018e+15 cm^-3, exponent 0.253
  binding 1.309 eV: beta*N = 8.28, n = 1.181e+15 cm^-3, exponent 0.068
Limiting exponents, complexes up to 1, 2, 3 donors: 0.0000, -0.3333, -0.1667
n_star = Nc at formation energy 0.853 eV
Degenerate case: formation energy 1.0 eV, N = 3e+21 cm^-3
  n/Nc = 2.84, exponent 0.181
Use at 300 K, donor depth 0.04 eV: n = 1.794e+15 cm^-3 (hot value 2.245e+15)
ALL CHECKS PASSED
```
